# Raman optical activity: angular dependence and the axial bond-polarizability model: test program

```python
# Raman optical activity, incident circular polarization, all polarizations detected.
# Result under test, with x = cos(scattering angle) and invariants of alpha, G', A:
#   I_R - I_L = 90(1+x)^2 aG + (26-20x+2x^2) bG + (6x^2-12x-2) bA
#   I_R + I_L = 45 a2 (1+x^2) + (13+x^2) b2
# a2 = alpha^2, b2 = beta(alpha)^2, aG = alpha G'/c, bG = beta(G')^2/c,
# bA = beta(A)^2/c.  Axial bonds: aG = 0 and bG = bA, so the difference is
# 8(1-x)(3-x) bG: zero forward, largest backward.
# Throughout, G stands for G'/c and k for omega/c; polarizabilities are volumes.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp

rng = np.random.default_rng(4)
I3 = np.eye(3)
eps = np.zeros((3, 3, 3))
for p, q, r in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    eps[p, q, r] = 1.0
    eps[p, r, q] = -1.0

# ---------- orientation quadrature over the rotation group ----------
rots, weights = [], []
nodes, gl_weights = np.polynomial.legendre.leggauss(6)


def rot_z(t):
    return np.array([[np.cos(t), -np.sin(t), 0], [np.sin(t), np.cos(t), 0], [0, 0, 1]])


for cb, w in zip(nodes, gl_weights):
    sb = np.sqrt(1 - cb**2)
    rot_y = np.array([[cb, 0, sb], [0, 1, 0], [-sb, 0, cb]])
    for t1 in 2 * np.pi * np.arange(8) / 8:
        for t2 in 2 * np.pi * np.arange(8) / 8:
            rots.append(rot_z(t1) @ rot_y @ rot_z(t2))
            weights.append(w / 2 / 64)
rots, weights = np.array(rots), np.array(weights)
rots_T = rots.transpose(0, 2, 1)

n_in = np.array([0.0, 0.0, 1.0])
e_right = np.array([1, -1j, 0]) / np.sqrt(2)
e_left = e_right.conj()


def direction(x):
    return np.array([np.sqrt(max(0.0, 1 - x * x)), 0.0, x])


def mean_intensity(field, n_out):
    long_part = field @ n_out
    return weights @ (np.sum(abs(field)**2, axis=1) - abs(long_part)**2)


def invariants(al, G, A, k):
    ta, tg = np.trace(al), np.trace(G)
    a2, aG = (ta / 3)**2, ta * tg / 9
    b2 = 0.5 * (3 * np.sum(al * al) - ta**2)
    bG = 0.5 * (3 * np.sum(al * G) - ta * tg)
    bA = 0.5 * k * np.einsum('ab,acd,cdb->', al, eps, A)
    return np.array([a2, b2, aG, bG, bA])


def difference(inv, x):
    a2, b2, aG, bG, bA = inv
    return (90 * (1 + x)**2 * aG + (26 - 20 * x + 2 * x * x) * bG
            + (6 * x * x - 12 * x - 2) * bA)


def total(inv, x):
    return 45 * inv[0] * (1 + x * x) + inv[1] * (13 + x * x)


# ---------- test: response tensors against time propagation ----------
levels = np.array([0.0, 0.9, 1.3, 1.8])
mu_op = np.array([[0.2, 1.0, 0.7, -0.5], [1.0, -0.1, 0.3, 0.4],
                  [0.7, 0.3, 0.5, 0.2], [-0.5, 0.4, 0.2, 0.1]])
K = np.array([[0, 0.8, 0.5, 0.6], [-0.8, 0, 0.3, -0.2],
              [-0.5, -0.3, 0, 0.4], [-0.6, 0.2, -0.4, 0]])
m_op = 1j * K
th_op = np.array([[0.3, 0.6, -0.4, 0.9], [0.6, 0.1, 0.2, 0.3],
                  [-0.4, 0.2, -0.2, 0.5], [0.9, 0.3, 0.5, 0.4]])
w_drive, strength, t_ramp = 0.4, 1e-4, 300.0


def driven_response(drive, observed):
    def rhs(t, c):
        ramp = np.sin(np.pi * t / 2 / t_ramp)**2 if t < t_ramp else 1.0
        force = strength * ramp * np.cos(w_drive * t)
        return -1j * (levels * c - force * (drive @ c))
    times = np.linspace(t_ramp, t_ramp + 8 * np.pi / w_drive, 400)
    sol = solve_ivp(rhs, (0, times[-1]), np.array([1, 0, 0, 0], complex),
                    method='DOP853', t_eval=times, rtol=1e-9, atol=1e-12)
    basis = np.column_stack([np.ones_like(times), np.cos(w_drive * times),
                             np.sin(w_drive * times)])
    out = []
    for op in observed:
        val = np.einsum('it,ij,jt->t', sol.y.conj(), op, sol.y).real
        out.append(np.linalg.lstsq(basis, val, rcond=None)[0][1:] / strength)
    return np.array(out)


gap = levels[1:]
denom = gap**2 - w_drive**2
alpha_sos = 2 * np.sum(gap / denom * mu_op[0, 1:] * mu_op[1:, 0])
A_sos = 2 * np.sum(gap / denom * mu_op[0, 1:] * th_op[1:, 0])
G_sos = -2 * np.sum(w_drive / denom * (mu_op[0, 1:] * m_op[1:, 0]).imag)
by_E = driven_response(mu_op, [mu_op, m_op, th_op])
by_B = driven_response(m_op, [mu_op])
by_grad = driven_response(th_op, [mu_op])
assert np.allclose(by_E, [[alpha_sos, 0], [0, G_sos], [A_sos, 0]], atol=8e-3)
assert np.allclose(by_B, [[0, -G_sos]], atol=8e-3)
assert np.allclose(by_grad, [[A_sos, 0]], atol=8e-3)


# ---------- test: general angular formula on random tensors ----------
def multipole_intensity(al, G, A, k, n_out, e):
    alr = rots @ al @ rots_T
    Gr = rots @ G @ rots_T
    Ar = np.einsum('nai,nbj,ncl,ijl->nabc', rots, rots, rots, A, optimize=True)
    mu = (alr @ e + 1j * k / 3 * np.einsum('nabc,b,c->na', Ar, e, n_in)
          - 1j * Gr @ np.cross(n_in, e))
    m = 1j * np.einsum('nba,b->na', Gr, e)
    theta = np.einsum('ncab,c->nab', Ar, e)
    field = mu - np.cross(n_out, m) - 1j * k / 3 * theta @ n_out
    return mean_intensity(field, n_out)


def point_tensors(al, R, k):
    """G and A of a polarizable point at R."""
    G = -(k / 2) * np.einsum('bcd,c,da->ab', eps, R, al)
    A = (1.5 * (np.einsum('b,ac->abc', R, al) + np.einsum('c,ab->abc', R, al))
         - np.einsum('a,bc->abc', al @ R, I3))
    return G, A


al_r = rng.normal(size=(3, 3))
al_r = al_r + al_r.T
G_r = rng.normal(size=(3, 3))
A_r = rng.normal(size=(3, 3, 3))
A_r = A_r + A_r.transpose(0, 2, 1)
A_r -= np.einsum('abb->a', A_r)[:, None, None] * I3 / 3
inv_r = invariants(al_r, G_r, A_r, 1.0)
zero2, zero3 = np.zeros((3, 3)), np.zeros((3, 3, 3))
worst_general = 0.0
for x in [-1, -0.7, -0.2, 0, 0.35, 0.8, 1]:
    n_out = direction(x)
    IR = multipole_intensity(al_r, G_r, A_r, 1.0, n_out, e_right)
    IL = multipole_intensity(al_r, G_r, A_r, 1.0, n_out, e_left)
    S0 = sum(multipole_intensity(al_r, zero2, zero3, 1.0, n_out, e)
             for e in (e_right, e_left))
    err = max(abs(45 * (IR - IL) - difference(inv_r, x)),
              abs(45 * S0 - total(inv_r, x))) / total(inv_r, x)
    worst_general = max(worst_general, err)
assert worst_general < 1e-10

# Average of S (traceless alpha) with A: only the rank-2 part of A survives.
S = al_r - np.trace(al_r) / 3 * I3
C = np.einsum('acd,cdb->ab', eps, A_r)
C = (C + C.T) / 2
Sr = rots @ S @ rots_T
Ar = np.einsum('nai,nbj,ncl,ijl->nabc', rots, rots, rots, A_r, optimize=True)
avg_SA = np.einsum('n,nab,ncde->abcde', weights, Sr, Ar, optimize=True)
iso4 = (np.einsum('ac,bd->abcd', I3, I3) + np.einsum('ad,bc->abcd', I3, I3)
        - 2 / 3 * np.einsum('ab,cd->abcd', I3, I3)) * np.sum(S * C) / 10
rule = (np.einsum('cdf,abfe->abcde', eps, iso4)
        + np.einsum('cef,abfd->abcde', eps, iso4)) / 3
assert np.allclose(avg_SA, rule, atol=1e-10)

# Invariants do not depend on the molecular origin.
dG, dA = point_tensors(al_r, np.array([0.4, -1.1, 0.7]), 1.0)
assert np.allclose(invariants(al_r, G_r + dG, A_r + dA, 1.0), inv_r, atol=1e-10)

# ---------- model molecule: twisted chain of four atoms ----------
wavelength_nm = 532.0
k0 = 2 * np.pi / (wavelength_nm * 10)          # 1/angstrom
mass, length, angle_deg, twist_deg = 15.0, 1.5, 110.0, 60.0
par0, perp0, dpar, dperp = 1.5, 0.6, 2.0, 0.6   # A^3, A^3, A^2, A^2
k_bond, k_13, k_14 = 500.0, 60.0, 20.0          # N/m
springs = {(0, 1): k_bond, (1, 2): k_bond, (2, 3): k_bond,
           (0, 2): k_13, (1, 3): k_13, (0, 3): k_14}


def chain(twist):
    th, ph = np.radians(angle_deg), np.radians(twist)
    pos = length * np.array([
        [np.cos(th), np.sin(th), 0], [0, 0, 0], [1, 0, 0],
        [1 - np.cos(th), np.sin(th) * np.cos(ph), np.sin(th) * np.sin(ph)]])
    return pos - pos.mean(axis=0)


def normal_modes(pos):
    hess = np.zeros((12, 12))
    for (i, j), kf in springs.items():
        u = (pos[j] - pos[i]) / np.linalg.norm(pos[j] - pos[i])
        g = np.zeros((4, 3))
        g[j], g[i] = u, -u
        hess += kf * np.outer(g.ravel(), g.ravel())
    val, vec = np.linalg.eigh(hess / mass)
    assert np.all(abs(val[:6]) < 1e-9) and val[6] > 1e-3
    wn = np.sqrt(val[6:] / const.atomic_mass) / (2 * np.pi * const.c * 100)
    return wn, [vec[:, i].reshape(4, 3) / np.sqrt(mass) for i in range(6, 12)]


def bonds(pos, frac=0.5):
    out = []
    for i in range(3):
        d = pos[i + 1] - pos[i]
        r = np.linalg.norm(d)
        u = d / r
        par, perp = par0 + dpar * (r - length), perp0 + dperp * (r - length)
        out.append((perp * I3 + (par - perp) * np.outer(u, u), pos[i] + frac * d, u))
    return out


def molecule_tensors(pos, frac=0.5, local=(0, 0, 0), nonaxial=0.0):
    al, G, A = np.zeros((3, 3)), np.zeros((3, 3)), np.zeros((3, 3, 3))
    blist = bonds(pos, frac)
    for a, R, u in blist:
        g, a_m = point_tensors(a, R, k0)
        uuu = np.einsum('a,b,c->abc', u, u, u)
        ud = np.einsum('a,bc->abc', u, I3)
        al += a
        G += g + local[0] * np.einsum('abc,c->ab', eps, u)
        A += (a_m + local[1] * (1.5 * uuu - 0.5 * ud)
              + local[2] * (ud.transpose(1, 0, 2) + ud.transpose(1, 2, 0) - 2 * uuu))
    # achiral group with one mirror plane (that of the first two bonds)
    u, nrm = blist[1][2], np.cross(blist[0][2], blist[1][2])
    G += nonaxial * (np.outer(u, nrm) + np.outer(nrm, u))
    return al, G, A


h = 1e-4


def mode_invariants(pos, mode, **kw):
    plus = molecule_tensors(pos + h * mode, **kw)
    minus = molecule_tensors(pos - h * mode, **kw)
    return invariants(*[(p - m) / (2 * h) for p, m in zip(plus, minus)], k0)


def phase_signal(pos, mode, x, k_out):
    """R-L and R+L from bond dipoles with full phases; no G or A is used."""
    n_out = direction(x)
    transfer = k0 * n_in - k_out * n_out
    amp = 0
    for sign in (1, -1):
        for a, R, u in bonds(pos + sign * h * mode):
            phase = np.exp(1j * (rots @ R) @ transfer)
            amp = amp + sign * (rots @ a @ rots_T) * phase[:, None, None] / (2 * h)
    IR = mean_intensity(amp @ e_right, n_out)
    IL = mean_intensity(amp @ e_left, n_out)
    return 45 * (IR - IL), 45 * (IR + IL)


pos = chain(twist_deg)
wavenumbers, modes = normal_modes(pos)
invs = np.array([mode_invariants(pos, md) for md in modes])
scale = np.max(abs(invs[:, 3]))

# Axial bonds: equal invariants; bond site on the axis and local terms drop out.
assert np.allclose(invs[:, 3], invs[:, 4], atol=1e-8 * scale)
assert np.all(abs(invs[:, 2]) < 1e-8 * scale)
for md, inv in zip(modes, invs):
    other = mode_invariants(pos, md, frac=0.1, local=(0.7 * k0, 0.9, -0.4))
    assert np.allclose(other, inv, atol=1e-7 * scale)
    mirror = np.array([1, 1, -1])
    image = mode_invariants(pos * mirror, md * mirror)
    assert np.allclose(image[3:], -inv[3:], atol=1e-7 * scale)

# Phase sums against invariants; location of the largest difference and ratio.
xi_grid = np.linspace(0, 180, 73)
peak_pred, peak_found, phase_back = [], [], []
for md, inv in zip(modes, invs):
    curve = np.array([phase_signal(pos, md, np.cos(np.radians(t)), k0)
                      for t in xi_grid])
    x = np.cos(np.radians(xi_grid))
    expected = 8 * (1 - x) * (3 - x) * inv[3]
    assert np.allclose(curve[:, 0], expected, rtol=2e-3, atol=2e-4 * scale)
    assert np.allclose(curve[:, 1], total(inv, x), rtol=1e-3)
    assert np.argmax(abs(curve[:, 0])) == len(xi_grid) - 1
    ratio = curve[:, 0] / curve[:, 1]
    phase_back.append(ratio[-1])
    iso, ani = 45 * inv[0], inv[1]
    if iso <= 17 * ani:
        peak = 180.0
    else:
        P, T = iso + 13 * ani, iso + ani
        peak = np.degrees(np.arccos(min(np.roots([4 * T, 2 * P - 6 * T, -4 * P]).real)))
    peak_pred.append(peak)
    peak_found.append(xi_grid[np.argmax(abs(ratio))])
    assert abs(peak_pred[-1] - peak_found[-1]) < 4.0

delta_back = difference(invs.T, -1.0) / total(invs.T, -1.0)
delta_forw = difference(invs.T, 1.0) / total(invs.T, 1.0)
delta_side = difference(invs.T, 0.0) / total(invs.T, 0.0)
best = int(np.argmax(abs(delta_back)))

# Forward remainder of the phase-only amplitude with the Raman shift.  Velocity
# terms (v x B force, current of the moving dipole) are of the same order and are
# left out, so this is not the full remainder of a vibrating molecule.
k_shifted = k0 - 2 * np.pi * wavenumbers[best] * 1e-8
f_diff, f_sum = phase_signal(pos, modes[best], 1.0, k_shifted)
b_diff, b_sum = phase_signal(pos, modes[best], -1.0, k_shifted)
shift_ratio = (k0 - k_shifted) / (k0 + k_shifted)
assert abs(f_diff / b_diff / shift_ratio - 1) < 5e-3

# A local group that is achiral but not axial can give a forward signal.
inv_non = np.array([mode_invariants(pos, md, nonaxial=0.5 * k0) for md in modes])
forw_non = difference(inv_non.T, 1.0) / total(inv_non.T, 1.0)
strong = int(np.argmax(abs(forw_non)))
assert abs(forw_non[strong]) > 1e-6

# ---------- output ----------
print(f"wavelength = {wavelength_nm:.0f} nm; k = {k0:.6e} 1/angstrom")
print(f"atom mass = {mass:.0f} u; bond length = {length} angstrom")
print(f"bond angle = {angle_deg:.0f} deg; dihedral = +{twist_deg:.0f} deg")
print(f"springs: bond {k_bond:.0f}, 1-3 {k_13:.0f}, 1-4 {k_14:.0f} N/m")
print(f"bond polarizability: parallel {par0}, perpendicular {perp0} angstrom^3")
print(f"length derivatives: parallel {dpar}, perpendicular {dperp} angstrom^2")
print(f"random tensors, worst relative error of formula = {worst_general:.1e}")
print("mode: wavenumber (1/cm); alpha^2, beta(alpha)^2 (angstrom^4/u)")
for i in range(6):
    print(f"  {i+1}: {wavenumbers[i]:.1f}; {invs[i,0]:.5e}, {invs[i,1]:.5e}")
print("mode: beta(G')^2/c, beta(A)^2/c (angstrom^4/u)")
for i in range(6):
    print(f"  {i+1}: {invs[i,3]:+.5e}, {invs[i,4]:+.5e}")
print("mode: Delta(180), same from phase sum, Delta(90) (dimensionless)")
for i in range(6):
    print(f"  {i+1}: {delta_back[i]:+.4e}, {phase_back[i]:+.4e}, {delta_side[i]:+.4e}")
print("mode: 45 alpha^2/beta(alpha)^2 (dimensionless); angle of largest |Delta|,")
print("      from formula and from scan in 2.5 deg steps (deg)")
for i in range(6):
    print(f"  {i+1}: {45*invs[i,0]/invs[i,1]:.3f}; {peak_pred[i]:.1f}, {peak_found[i]:.1f}")
print(f"largest |Delta(0)| of all modes = {np.max(abs(delta_forw)):.1e} (dimensionless)")
print(f"mode with largest |Delta(180)| = {best+1} (number)")
print(f"  its I_R-I_L at 180 deg = {difference(invs[best], -1.0):+.5e} angstrom^4/u")
print(f"  its I_R+I_L at 180 deg = {total(invs[best], -1.0):.5e} angstrom^4/u")
print(f"  its I_R-I_L at 90 deg = {difference(invs[best], 0.0):+.5e} angstrom^4/u")
print(f"  with Raman shift, phases only, no velocity terms: Delta(0) = {f_diff/f_sum:+.3e} (dimensionless)")
print(f"  forward/backward difference, phase sum = {f_diff/b_diff:.5f} (dimensionless)")
print(f"  (k-k')/(k+k') = {shift_ratio:.5f} (dimensionless)")
print(f"non-axial local G'/c coefficient = {0.5*k0:.4e} angstrom^3")
print(f"  Delta(0) then, mode {strong+1} = {forw_non[strong]:+.3e} (dimensionless)")
print("checks complete")
```

Running it gives:

```
wavelength = 532 nm; k = 1.181050e-03 1/angstrom
atom mass = 15 u; bond length = 1.5 angstrom
bond angle = 110 deg; dihedral = +60 deg
springs: bond 500, 1-3 60, 1-4 20 N/m
bond polarizability: parallel 1.5, perpendicular 0.6 angstrom^3
length derivatives: parallel 2.0, perpendicular 0.6 angstrom^2
random tensors, worst relative error of formula = 4.9e-16
mode: wavenumber (1/cm); alpha^2, beta(alpha)^2 (angstrom^4/u)
  1: 109.0; 1.02092e-04, 1.96255e-01
  2: 260.8; 2.21292e-03, 1.27101e-01
  3: 331.5; 2.19128e-24, 2.51375e-01
  4: 977.0; 3.35593e-01, 5.49368e-02
  5: 1075.8; 8.76512e-24, 2.50295e-01
  6: 1187.3; 1.34313e-02, 2.71471e-01
mode: beta(G')^2/c, beta(A)^2/c (angstrom^4/u)
  1: -5.74704e-05, -5.74704e-05
  2: +7.14718e-06, +7.14718e-06
  3: -1.87699e-05, -1.87699e-05
  4: +6.44781e-05, +6.44781e-05
  5: -4.34680e-05, -4.34680e-05
  6: -6.07770e-06, -6.07770e-06
mode: Delta(180), same from phase sum, Delta(90) (dimensionless)
  1: -1.3342e-03, -1.3342e-03, -5.3965e-04
  2: +2.3119e-04, +2.3119e-04, +9.7913e-05
  3: -3.4134e-04, -3.4134e-04, -1.3785e-04
  4: +1.3323e-04, +1.3323e-04, +9.7843e-05
  5: -7.9391e-04, -7.9389e-04, -3.2062e-04
  6: -7.7648e-05, -7.7648e-05, -3.5288e-05
mode: 45 alpha^2/beta(alpha)^2 (dimensionless); angle of largest |Delta|,
      from formula and from scan in 2.5 deg steps (deg)
  1: 0.023; 180.0, 180.0
  2: 0.783; 180.0, 180.0
  3: 0.000; 180.0, 180.0
  4: 274.892; 130.0, 130.0
  5: 0.000; 180.0, 180.0
  6: 2.226; 180.0, 180.0
largest |Delta(0)| of all modes = 8.3e-16 (dimensionless)
mode with largest |Delta(180)| = 1 (number)
  its I_R-I_L at 180 deg = -3.67811e-03 angstrom^4/u
  its I_R+I_L at 180 deg = 2.75675e+00 angstrom^4/u
  its I_R-I_L at 90 deg = -1.37929e-03 angstrom^4/u
  with Raman shift, phases only, no velocity terms: Delta(0) = -3.869e-06 (dimensionless)
  forward/backward difference, phase sum = 0.00291 (dimensionless)
  (k-k')/(k+k') = 0.00291 (dimensionless)
non-axial local G'/c coefficient = 5.9052e-04 angstrom^3
  Delta(0) then, mode 2 = -1.489e-04 (dimensionless)
checks complete
```
